\section{Power-law squeeze flow under an imprint strip}

A long flat strip on a stamp presses a polymer melt against a flat, rigid substrate. The melt leaves sideways, and the film under the strip becomes thinner. This section derives the force needed for a given closing speed when the melt obeys a power law, and then the film thickness as a function of time under a constant load.

\subsection{Geometry, conventions and premises}

The strip has half-width $a$, so its full width is $2a$. It extends without variation along $y$, and all forces and fluxes are taken per unit length along $y$. The coordinate $x$ runs across the strip, with $x=0$ at its centre line and $x=\pm a$ at its edges. The film thickness at time $t$ is $h(t)$, the same at every $x$ under the strip. At each instant $z$ is measured from the mid-plane of the film, so that the two walls lie at $z=\pm h/2$. The closing speed is counted positive when the film thins:
\begin{equation}
V=-\frac{dh}{dt}>0 .
\label{eq:V}
\end{equation}
The pressure $p$ is measured relative to the ambient pressure. The force per length $F$ is the downward load on the strip in excess of the load due to ambient pressure.

The derivation rests on the following premises.
\begin{enumerate}
\item The melt is incompressible and fills the whole gap $|x|<a$ during the motion.
\item The melt does not slip at either wall. The stamp moves vertically, so the lateral velocity $u$ vanishes at $z=\pm h/2$.
\item Inertia, gravity and surface tension are left out of the force balance.
\item The film is thin, $h\ll a$, and is treated in the lubrication approximation: $p$ does not vary across the film, and the shear stress $\tau$ on planes of constant $z$ is the one viscous stress retained.
\item The temperature is uniform and constant, and the melt has no memory. Its shear stress follows the instantaneous shear rate by a power law with consistency $K>0$ and exponent $n>0$:
\begin{equation}
\tau=K\left|\frac{\partial u}{\partial z}\right|^{n-1}\frac{\partial u}{\partial z}.
\label{eq:law}
\end{equation}
\item The pressure at the edges is ambient, $p(\pm a)=0$.
\end{enumerate}
The unit of $K$ is $\mathrm{Pa\,s}^{n}$. For $n=1$ the consistency is the Newtonian viscosity. For $n<1$ the ratio of stress to shear rate, $K|\partial u/\partial z|^{n-1}$, falls as the shear rate rises, so the melt is shear thinning.

\subsection{The flux required by the closing gap}

Consider the melt between the centre line and a plane at $x$, with $0<x\le a$. Its volume per unit length is $hx$. The geometry and the premises are symmetric under $x\to-x$, so no melt crosses $x=0$. Melt can then leave this region through the plane at $x$, and the walls are impermeable. Let
\begin{equation}
Q(x)=\int_{-h/2}^{h/2}u\,dz
\end{equation}
be the outward flux through that plane. Conservation of volume gives
\begin{equation}
Q(x)=-\frac{d(hx)}{dt}=Vx ,
\label{eq:flux}
\end{equation}
where $x$ is held fixed in the differentiation. The flux grows linearly from the centre line to the edge. This result uses incompressibility and geometry, and it does not depend on the flow law.

\subsection{Stress across the film}

Under the premises the lateral force balance on a fluid element reads
\begin{equation}
0=-\frac{dp}{dx}+\frac{\partial\tau}{\partial z}.
\end{equation}
Define $G(x)=-dp/dx$. Since $p$ does not depend on $z$, neither does $G$, and one integration over $z$ yields
\begin{equation}
\tau=\tau_0-Gz ,
\end{equation}
with $\tau_0$ the stress on the mid-plane.

The no-slip conditions fix $\tau_0$. Inverting \eqref{eq:law} gives
\begin{equation}
\frac{\partial u}{\partial z}=\phi(\tau),\qquad
\phi(\tau)=\operatorname{sgn}(\tau)\left(\frac{|\tau|}{K}\right)^{1/n}.
\end{equation}
Because $u$ has the same value, zero, at both walls,
\begin{equation}
\int_{-h/2}^{h/2}\phi(\tau_0-Gz)\,dz=0 .
\end{equation}
For $\tau_0=0$ the integrand is odd in $z$, since $\phi$ is an odd function, and the condition is met. The function $\phi$ is strictly increasing, so the integral increases strictly with $\tau_0$ and has no second zero. Hence $\tau_0=0$ and
\begin{equation}
\tau=-Gz .
\label{eq:stress}
\end{equation}

The sign of $G$ follows from the flux. If $G\le0$ at some $x>0$, then $\partial u/\partial z\ge0$ for $z>0$ and $\partial u/\partial z\le0$ for $z<0$. With $u=0$ at the walls this would make $u\le0$ throughout the film, in contradiction to $Q=Vx>0$. Thus $G>0$ for $0<x\le a$, and the pressure falls from the centre towards the edge.

\subsection{Velocity profile and flux}

In the upper half of the film, $0<z<h/2$, equation \eqref{eq:stress} and the flow law give
\begin{equation}
\frac{\partial u}{\partial z}=-\left(\frac{Gz}{K}\right)^{1/n}.
\label{eq:rate}
\end{equation}
Integration from $z$ to the wall, where $u=0$, leads to
\begin{equation}
u(z)=\int_z^{h/2}\left(\frac{Gz'}{K}\right)^{1/n}dz'
=\frac{n}{n+1}\left(\frac{G}{K}\right)^{1/n}
\left[\left(\frac h2\right)^{1+1/n}-z^{1+1/n}\right].
\label{eq:profile}
\end{equation}
The profile in the lower half is the mirror image, because $\partial u/\partial z$ is odd in $z$.

The flux is twice the integral over the upper half. Integrating by parts,
\begin{equation}
Q=2\int_0^{h/2}u\,dz
=2\Big[zu\Big]_0^{h/2}-2\int_0^{h/2}z\,\frac{\partial u}{\partial z}\,dz .
\end{equation}
The bracket vanishes at the wall because $u=0$ there, and at the mid-plane because $z=0$. Inserting \eqref{eq:rate},
\begin{equation}
Q=2\left(\frac GK\right)^{1/n}\int_0^{h/2}z^{1+1/n}\,dz
=\frac{2n}{2n+1}\left(\frac GK\right)^{1/n}\left(\frac h2\right)^{2+1/n}.
\label{eq:Q}
\end{equation}
The last step uses $1/(2+1/n)=n/(2n+1)$.

The shear rate at the wall, $\dot\gamma_w=\left(\frac{G}{K}\,\frac{h}{2}\right)^{1/n}$, is the largest across the film. Written with it, \eqref{eq:Q} becomes $Q=[2n/(2n+1)]\,\dot\gamma_w(h/2)^2$. Together with $Q=Vx$ this gives
\begin{equation}
\dot\gamma_w(x)=\frac{2(2n+1)}{n}\,\frac{Vx}{h^2}.
\label{eq:wall}
\end{equation}
At a given instant the highest shear rate under the strip therefore occurs at the walls beside the edges.

\subsection{Pressure under the strip}

Equate the flux the melt can carry, \eqref{eq:Q}, to the flux the closing gap demands, \eqref{eq:flux}:
\begin{equation}
\frac{2n}{2n+1}\left(\frac GK\right)^{1/n}\left(\frac h2\right)^{(2n+1)/n}=Vx .
\end{equation}
Isolating $(G/K)^{1/n}$ and raising both sides to the power $n$ gives the pressure gradient,
\begin{equation}
G(x)=Bx^n,\qquad
B=K\left[\frac{(2n+1)V}{2n}\right]^n\left(\frac{2}{h}\right)^{2n+1}.
\label{eq:G}
\end{equation}
The factor $B$ does not depend on $x$. Since $p(a)=0$, the pressure for $0\le x\le a$ is
\begin{equation}
p(x)=\int_x^aG(x')\,dx'=\frac{B}{n+1}\left(a^{n+1}-x^{n+1}\right).
\label{eq:p}
\end{equation}
By symmetry the pressure at $-x$ equals that at $x$.

\subsection{Force per length}

In the lubrication approximation the normal stress on the strip is the pressure, so the load is the integral of $p$ over the full width:
\begin{equation}
F=2\int_0^ap\,dx
=\frac{2B}{n+1}\left(a^{n+2}-\frac{a^{n+2}}{n+2}\right)
=\frac{2B\,a^{n+2}}{n+2}.
\end{equation}
Here the bracket equals $(n+1)a^{n+2}/(n+2)$, which cancels the prefactor $1/(n+1)$. Substituting $B$,
\begin{equation}
\boxed{\;F=\frac{2Ka^{n+2}}{n+2}\left[\frac{(2n+1)V}{2n}\right]^n\left(\frac{2}{h}\right)^{2n+1}\;}
\label{eq:F}
\end{equation}
For $n=1$ this reduces to the Newtonian result $F=8Ka^3V/h^3$.

Comparing \eqref{eq:p} with $F=2Ba^{n+2}/(n+2)$ eliminates $B$. With the mean pressure $P=F/(2a)$,
\begin{equation}
p(x)=\frac{n+2}{n+1}\,P\left[1-\left(\frac xa\right)^{n+1}\right].
\label{eq:pP}
\end{equation}
At a given load the pressure profile thus depends neither on $h$ nor on $K$. The central pressure exceeds the mean by the factor $(n+2)/(n+1)$.

\subsection{The same force from the dissipated power}

An energy balance supplies a second route to the force. The power dissipated per unit volume is the product of shear stress and shear rate, $|\tau|\,|\partial u/\partial z|$. At fixed $x>0$, its integral across the film is
\begin{equation}
2\int_0^{h/2}Gz\left(-\frac{\partial u}{\partial z}\right)dz
=G\,Q ,
\end{equation}
by the integration by parts used for the flux. Summing over both halves of the strip, with $Q=Vx$ and $G=Bx^n$,
\begin{equation}
\dot W=2\int_0^aGQ\,dx=2BV\int_0^ax^{n+1}\,dx=\frac{2Ba^{n+2}}{n+2}\,V .
\end{equation}
The load does work at the rate $FV$. The melt stores no energy under the premises, and the melt leaving at the edges does no work against the relative pressure, which is zero there. Hence $FV=\dot W$, and division by $V$ reproduces \eqref{eq:F}.

\subsection{Thinning under constant load}

Now let $F$ be constant and let the thickness be $h_0$ at $t=0$. Solving \eqref{eq:F} for the speed gives
\begin{equation}
V=\frac{2n}{2n+1}\left[\frac{(n+2)F}{2Ka^{n+2}}\right]^{1/n}
\left(\frac h2\right)^{(2n+1)/n}.
\label{eq:speed}
\end{equation}
All factors except the last are constant. With \eqref{eq:V} the thickness therefore obeys
\begin{equation}
\frac{dh}{dt}=-A\,h^{(2n+1)/n},\qquad
A=\frac{2n}{2n+1}\left[\frac{(n+2)F}{2Ka^{n+2}}\right]^{1/n}2^{-(2n+1)/n}.
\label{eq:ode}
\end{equation}
To integrate, differentiate $h^{-(n+1)/n}$ by the chain rule. Since $-(n+1)/n-1=-(2n+1)/n$,
\begin{equation}
\frac{d}{dt}h^{-(n+1)/n}
=-\frac{n+1}{n}\,h^{-(2n+1)/n}\,\frac{dh}{dt}
=\frac{n+1}{n}\,A .
\end{equation}
The right side is constant, so
\begin{equation}
h^{-(n+1)/n}=h_0^{-(n+1)/n}+\frac{n+1}{n}\,At .
\label{eq:h}
\end{equation}
Let $V_0=Ah_0^{(2n+1)/n}$ be the initial speed, and define the time
\begin{equation}
t_0=\frac{n}{n+1}\,\frac{h_0}{V_0}.
\label{eq:t0}
\end{equation}
Multiplying \eqref{eq:h} by $h_0^{(n+1)/n}$ puts the solution in the form
\begin{equation}
\boxed{\;h(t)=h_0\left(1+\frac{t}{t_0}\right)^{-n/(n+1)}\;}
\label{eq:ht}
\end{equation}
For $t\gg t_0$ the term 1 in the bracket drops out, and the late thickness is
\begin{equation}
h_{\mathrm{late}}(t)=h_0\left(\frac{t_0}{t}\right)^{n/(n+1)}
=\left(\frac{n+1}{n}\,At\right)^{-n/(n+1)}.
\label{eq:late}
\end{equation}
This is the decay $h\propto t^{-n/(n+1)}$. The second form no longer contains $h_0$: at late times the film has lost the record of its initial thickness. Since $1+t/t_0>t/t_0$, the late law lies above the solution \eqref{eq:ht} at every finite time.

The approach to the power law can be read from the logarithmic slope,
\begin{equation}
\frac{d\ln h}{d\ln t}=-\frac{n}{n+1}\,\frac{t}{t+t_0}.
\end{equation}
It starts at zero and tends to $-n/(n+1)$. For $n=1$ the limit is $-1/2$. A smaller $n$ gives a smaller magnitude, because $n/(n+1)$ increases with $n$.

\subsection{Time to reach a target thickness}

Setting $h=h_f<h_0$ in \eqref{eq:ht} and solving for the time gives
\begin{equation}
t_f=t_0\left[\left(\frac{h_0}{h_f}\right)^{(n+1)/n}-1\right].
\label{eq:tf}
\end{equation}
The dependence on strip width and pressure follows from $A$. Putting $F=2aP$ in \eqref{eq:ode} shows that $A\propto(P/K)^{1/n}a^{-(n+1)/n}$. At fixed $h_0$ and $h_f$, \eqref{eq:h} makes the time inversely proportional to $A$, so
\begin{equation}
t_f\propto\left(\frac KP\right)^{1/n}a^{(n+1)/n}.
\label{eq:scale}
\end{equation}
Doubling the strip width at the same mean pressure therefore multiplies the time by the factor $2^{(n+1)/n}$.

\subsection{Numerical illustration: a model polystyrene melt}

Take a model polystyrene melt with assumed exponent $n=$ 0.6. Its consistency is specified by an assumed shear stress $\tau_r=$ 0.01 MPa at an assumed reference shear rate $\dot\gamma_r=$ 1 s$^{-1}$, so that $K=\tau_r/\dot\gamma_r^{\,n}$. The strip has half-width $a=$ 5000 nm, the initial film thickness is $h_0=$ 200 nm, and the target is $h_f=$ 50 nm. The mean pressure is held at $P=$ 2 MPa, which corresponds to a load $F=2aP=$ 20 N/m.

With this form of $K$, and with $F=2aP$, equation \eqref{eq:speed} becomes
\begin{equation}
V=\dot\gamma_r\,\frac h2\,\frac{2n}{2n+1}
\left[\frac{(n+2)P}{\tau_r}\right]^{1/n}
\left(\frac{h}{2a}\right)^{(n+1)/n},
\end{equation}
in which every bracket raised to a fractional power is dimensionless. At $h=h_0$ the closing speed is $V_0=$ 54.1 nm/s, and \eqref{eq:t0} gives $t_0=$ 1.39 s. The time to reach the target follows from \eqref{eq:tf}:
\begin{equation}
t_f=t_0\left[\left(\frac{h_0}{h_f}\right)^{(n+1)/n}-1\right],
\end{equation}
which evaluates to 54.6 s. At that moment the speed has dropped to 0.335 nm/s, although the load is unchanged.

The late law \eqref{eq:late}, evaluated at the same time, gives a thickness of 50.5 nm, above the target as derived. Its exponent is $-n/(n+1)=$ −0.375. The central pressure stays at 3.25 MPa throughout, by \eqref{eq:pP}. The wall shear rate at the edge, from \eqref{eq:wall}, falls from 49.6 s$^{-1}$ at the start to 4.92 s$^{-1}$ at the target, and this interval lies within the range over which the model assumes the power law. Doubling the half-width at the same mean pressure and the same two thicknesses would multiply the time by 6.35, giving 346 s for this model melt.